# Thermal Damping of EXAFS and the Einstein Bond Variance: test program

```python
"""
Thermal damping of EXAFS for one absorber-scatterer pair.

Result under test: for a harmonic bond coordinate x in thermal equilibrium
    <exp(2 i k x)> = exp(-2 k^2 sigma2),
    sigma2 = <x^2> = hbar/(2 mu omega) * coth(hbar omega / (2 kB T)).
k: photoelectron wave number, mu: reduced mass, omega: angular frequency,
R: equilibrium distance, lam: mean free path, kT: Boltzmann constant times T.
Energies are in eV and lengths in angstrom; a mass m enters as hbar^2/m.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

EV_A2 = const.e * 1e-20
HB2_U = const.hbar**2 / const.atomic_mass / EV_A2      # hbar^2/(1 u)
HB2_E = const.hbar**2 / const.m_e / EV_A2              # hbar^2/electron mass
BOHR = const.value("Bohr radius") * 1e10

m1, m2 = 40.0, 120.0                                   # u
mu = m1 * m2 / (m1 + m2)
hb2_mu = HB2_U / mu
hw = 0.025
R, lam = 2.5, 8.0
kT_list = [0.010, 0.025, 0.050]
kT_main, k_main = 0.025, 10.0
force = hw**2 / hb2_mu                                 # mu omega^2


def einstein(kT, energy=hw):
    return hb2_mu / (2 * energy) / np.tanh(energy / (2 * kT))


# ---- Oscillator levels on a grid (sinc basis), no use of known solutions
x = np.linspace(-1.2, 1.2, 301)
h = x[1] - x[0]
diff = np.subtract.outer(np.arange(x.size), np.arange(x.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * np.where(diff % 2 == 0, 1.0, -1.0) * hb2_mu / (2 * h**2)


def levels(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


def thermal_density(solution, kT):
    energy, vectors = solution
    weight = np.exp(-(energy - energy[0]) / kT)
    return vectors**2 @ (weight / weight.sum())


harmonic = levels(0.5 * force * x**2)
grid_var = {}
for kT in kT_list:
    p = thermal_density(harmonic, kT)
    grid_var[kT] = p @ x**2 - (p @ x)**2
    assert abs(grid_var[kT] / einstein(kT) - 1) < 1e-6
    for k in np.linspace(1, 16, 16):
        average = p @ np.exp(2j * k * x)
        assert abs(average - np.exp(-2 * k**2 * einstein(kT))) < 1e-7

s2 = einstein(kT_main)
p_main = thermal_density(harmonic, kT_main)
k_table = [5.0, 10.0, 15.0]
damp_grid = [(p_main @ np.exp(2j * k * x)).real for k in k_table]

# ---- Cold and hot limits, checked against the grid
zero_point = hb2_mu / (2 * hw)
cold = thermal_density(harmonic, 0.001) @ x**2
assert abs(cold / zero_point - 1) < 1e-6
classical = {kT: kT / force for kT in kT_list}
hot = classical[0.050] + hb2_mu / (12 * 0.050)
assert abs(grid_var[0.050] / hot - 1) < 1e-3

# ---- A single excited level is not Gaussian
q = 2 * k_main
first = harmonic[1][:, 1]**2
level_one = (first @ np.exp(1j * q * x)).real
level_formula = (1 - q**2 * zero_point) * np.exp(-q**2 * zero_point / 2)
level_gauss = np.exp(-q**2 * (first @ x**2) / 2)
assert abs(level_one - level_formula) < 1e-7
assert abs(level_one - level_gauss) > 0.1

# ---- Thermal averages of ladder operators times F = exp(i q x)
size = 150
a = np.diag(np.sqrt(np.arange(1.0, size)), 1)
s = np.sqrt(zero_point)
pos, vec = np.linalg.eigh(s * (a + a.T))
F = (vec * np.exp(1j * q * pos)) @ vec.T
rho = np.exp(-np.arange(size) * hw / kT_main)
rho = np.diag(rho / rho.sum())
G = np.trace(rho @ F)
nbar = 1 / np.expm1(hw / kT_main)
assert abs(np.trace(rho @ a @ F) - 1j * q * s * (nbar + 1) * G) < 1e-9
assert abs(np.trace(rho @ a.T @ F) - 1j * q * s * nbar * G) < 1e-9

# ---- Slowly varying factors 1/r^2 and exp(-2r/lam)
slow = (R / (R + x))**2 * np.exp(-2 * x / lam)
signal = p_main @ (slow * np.exp(2j * k_main * x))
shift_slow = np.angle(signal) / (2 * k_main)
shift_slow_formula = -2 * s2 * (1 / R + 1 / lam)
damp_main = np.exp(-2 * k_main**2 * s2)
assert abs(shift_slow / shift_slow_formula - 1) < 0.01
assert abs(abs(signal) / damp_main - 1) < 0.01

# ---- Perpendicular motion, same variance in each direction
node, wt = np.polynomial.hermite_e.hermegauss(24)
wt = wt / wt.sum()
X, Y, Z = np.meshgrid(*(3 * [node * np.sqrt(s2)]), indexing="ij")
W = np.einsum("i,j,k->ijk", wt, wt, wt)
dist = np.sqrt((R + X)**2 + Y**2 + Z**2)
shift_perp = np.sum(W * dist) - R
shift_perp_formula = 2 * s2 / (2 * R)
damp_3d = abs(np.sum(W * np.exp(2j * k_main * dist)))
assert abs(shift_perp / shift_perp_formula - 1) < 0.01
assert abs(damp_3d / damp_main - 1) < 0.01


# ---- Normal modes of a free chain: variance of one bond length
def bond_variance(masses, bond, kT):
    masses = np.asarray(masses, float)
    n = masses.size
    stretch = np.zeros((n - 1, n))
    idx = np.arange(n - 1)
    stretch[idx, idx], stretch[idx, idx + 1] = -1, 1
    root = np.sqrt(masses)
    dyn = HB2_U * force * stretch.T @ stretch / np.outer(root, root)
    e2, modes = np.linalg.eigh(dyn)
    energy = np.sqrt(e2[1:])                          # drop translation
    proj = (stretch[bond] / root) @ modes[:, 1:]
    return np.sum(proj**2 * HB2_U / (2 * energy)
                  / np.tanh(energy / (2 * kT)))


assert abs(bond_variance([m1, m2], 0, kT_main) / s2 - 1) < 1e-9
n_chain = 200
chain = np.full(n_chain, 2 * mu)
mid = n_chain // 2 - 1
ratio_cold = zero_point / bond_variance(chain, mid, 1e-8)
ratio_main = s2 / bond_variance(chain, mid, kT_main)
ratio_hot = einstein(10 * hw) / bond_variance(chain, mid, 10 * hw)
assert abs(ratio_cold - np.pi / (2 * np.sqrt(2))) < 0.01
assert abs(ratio_hot - 1) < 1e-3

# ---- Two-temperature analysis of synthetic amplitudes
k_fit = np.linspace(4, 14, 41)
wave = np.exp(2j * np.outer(k_fit, x)) * slow
amp_cold = abs(wave @ thermal_density(harmonic, kT_list[0]))
amp_warm = abs(wave @ p_main)
slope = np.polyfit(k_fit**2, np.log(amp_warm / amp_cold), 1)[0]
delta_fit = -slope / 2
delta_true = s2 - einstein(kT_list[0])
hw_fit = brentq(lambda e: einstein(kT_main, e)
                - einstein(kT_list[0], e) - delta_fit, 0.005, 0.1)
assert abs(delta_fit / delta_true - 1) < 0.01
assert abs(hw_fit / hw - 1) < 0.01

# ---- Anharmonic bond: Morse well with the same curvature
morse_a = 1.0
depth = force / (2 * morse_a**2)
p_morse = thermal_density(levels(depth * (1 - np.exp(-morse_a * x))**2),
                          kT_main)
c1 = p_morse @ x
c3 = p_morse @ (x - c1)**3
shift_morse = np.angle(p_morse @ np.exp(2j * k_main * x)) / (2 * k_main)
cubic = 2 / 3 * k_main**2 * c3
# the neglected fifth cumulant is several percent of the cubic term
assert abs(shift_morse - (c1 - cubic)) < 0.15 * cubic

# ---- Frozen nuclei: round-trip time over vibration period
time_ratio = 2 * R * hw / (2 * np.pi * HB2_E * k_main)
assert time_ratio < 1e-2

print(f"masses: {m1:.0f} u and {m2:.0f} u, reduced mass {mu:.1f} u")
print(f"hbar^2/mu = {hb2_mu:.4e} eV A^2")
print(f"hbar omega = {hw:.3f} eV, mu omega^2 = {force:.3f} eV/A^2")
print(f"R = {R:.1f} A, mean free path = {lam:.1f} A")
print(f"electron energy at k = 10 1/A: {HB2_E*k_main**2/2:.1f} eV")
print(f"round-trip time / vibration period = {time_ratio:.2e}")
print(f"zero-point sigma2 = {zero_point:.4e} A^2")
for kT in kT_list:
    print(f"kT = {kT:.3f} eV: coth = {1/np.tanh(hw/(2*kT)):.4f}")
    print(f"  sigma2 formula = {einstein(kT):.4e} A^2")
    print(f"  sigma2 grid = {grid_var[kT]:.4e} A^2")
    print(f"  sigma2 classical = {classical[kT]:.4e} A^2")
print(f"hot formula with correction, 0.050 eV: {hot:.4e} A^2")
print("main case: kT = 0.025 eV")
print(f"  temperature = {kT_main*const.e/const.k:.1f} K")
print(f"  sigma2 = {s2/BOHR**2:.4e} bohr^2")
print(f"  sigma = {np.sqrt(s2):.4f} A, mean quantum number {nbar:.4f}")
for k, d in zip(k_table, damp_grid):
    print(f"  k = {k:.0f} 1/A: damping formula "
          f"{np.exp(-2*k*k*s2):.5f}, grid {d:.5f}")
print(f"level n=1 alone, k = 10 1/A: average {level_one:.4f}")
print(f"  Gaussian of the same variance: {level_gauss:.4f}")
print(f"shift from slow factors: {shift_slow:.5f} A")
print(f"  first-order formula: {shift_slow_formula:.5f} A")
print(f"  amplitude / Gaussian damping: {abs(signal)/damp_main:.4f}")
print(f"shift of mean from perpendicular motion: {shift_perp:.5f} A")
print(f"  3D amplitude / Gaussian damping: {damp_3d/damp_main:.4f}")
print(f"chain of {n_chain} atoms, Einstein sigma2 / chain sigma2:")
print(f"  cold {ratio_cold:.4f}, kT = 0.025 eV {ratio_main:.4f}")
print(f"  kT = 0.250 eV {ratio_hot:.4f}")
print("two-temperature fit, kT = 0.010 and 0.025 eV, k = 4-14 1/A:")
print(f"  slope = {slope:.4e} A^2")
print(f"  delta sigma2 fitted {delta_fit:.4e} A^2")
print(f"  delta sigma2 true {delta_true:.4e} A^2")
print(f"  recovered hbar omega = {hw_fit:.5f} eV")
print(f"Morse: a = {morse_a:.1f} 1/A, depth = {depth:.3f} eV")
print(f"  true mean shift C1 = {c1:.5f} A")
print(f"  third central moment C3 = {c3:.3e} A^3")
print(f"  apparent shift at k = 10 1/A: {shift_morse:.5f} A")
print(f"  C1 - (2/3) k^2 C3 = {c1-cubic:.5f} A")
print("checks complete")
```

Output:

```
masses: 40 u and 120 u, reduced mass 30.0 u
hbar^2/mu = 1.3934e-04 eV A^2
hbar omega = 0.025 eV, mu omega^2 = 4.485 eV/A^2
R = 2.5 A, mean free path = 8.0 A
electron energy at k = 10 1/A: 381.0 eV
round-trip time / vibration period = 2.61e-04
zero-point sigma2 = 2.7868e-03 A^2
kT = 0.010 eV: coth = 1.1789
  sigma2 formula = 3.2852e-03 A^2
  sigma2 grid = 3.2852e-03 A^2
  sigma2 classical = 2.2294e-03 A^2
kT = 0.025 eV: coth = 2.1640
  sigma2 formula = 6.0304e-03 A^2
  sigma2 grid = 6.0304e-03 A^2
  sigma2 classical = 5.5735e-03 A^2
kT = 0.050 eV: coth = 4.0830
  sigma2 formula = 1.1378e-02 A^2
  sigma2 grid = 1.1378e-02 A^2
  sigma2 classical = 1.1147e-02 A^2
hot formula with correction, 0.050 eV: 1.1379e-02 A^2
main case: kT = 0.025 eV
  temperature = 290.1 K
  sigma2 = 2.1535e-02 bohr^2
  sigma = 0.0777 A, mean quantum number 0.5820
  k = 5 1/A: damping formula 0.73969, grid 0.73969
  k = 10 1/A: damping formula 0.29937, grid 0.29937
  k = 15 1/A: damping formula 0.06629, grid 0.06629
level n=1 alone, k = 10 1/A: average -0.0657
  Gaussian of the same variance: 0.1879
shift from slow factors: -0.00635 A
  first-order formula: -0.00633 A
  amplitude / Gaussian damping: 1.0020
shift of mean from perpendicular motion: 0.00241 A
  3D amplitude / Gaussian damping: 1.0012
chain of 200 atoms, Einstein sigma2 / chain sigma2:
  cold 1.1107, kT = 0.025 eV 1.0006
  kT = 0.250 eV 1.0000
two-temperature fit, kT = 0.010 and 0.025 eV, k = 4-14 1/A:
  slope = -5.5070e-03 A^2
  delta sigma2 fitted 2.7535e-03 A^2
  delta sigma2 true 2.7453e-03 A^2
  recovered hbar omega = 0.02497 eV
Morse: a = 1.0 1/A, depth = 2.243 eV
  true mean shift C1 = 0.00920 A
  third central moment C3 = 1.015e-04 A^3
  apparent shift at k = 10 1/A: 0.00274 A
  C1 - (2/3) k^2 C3 = 0.00243 A
checks complete
```
